**Student:** Ions scattered from a lattice atom are blocked along the atomic row. Doesn't dimensional analysis already give the width of that dip?

**Lecturer:** Fix the model first. A classical, nonrelativistic ion of atomic number $Z_1$ leaves with energy $E$ at a small angle to one isolated string of atoms, of atomic number $Z_2$ and spacing $d$. It loses no energy and feels Lindhard's static continuum potential

$$U(r)=\frac{K}{d}\ln\left(1+\frac{C^2a^2}{r^2}\right),\qquad K=Z_1Z_2e^2,$$

where $r$ is the distance from the string and $e^2=q_e^2/4\pi\varepsilon_0$. We assume $C^2$ = 3 and the screening length $a=(9\pi^2/128)^{1/3}a_0Z_2^{-1/3}$, with $a_0$ the Bohr radius. The emitting atom has the transverse probability density $\exp(-r^2/u_2^2)/\pi u_2^2$, so $u_2^2=\langle r^2\rangle$.

The path obeys $2E\,\mathbf r''=-\nabla U$, with primes denoting derivatives along the string. From $E$, $K/d$, $Ca$ and $u_2$ we can form two independent pure numbers, $Ca/u_2$ and

$$\psi_1=\sqrt{\frac{2K}{Ed}}.$$

Rescaling the distance along the string removes $\psi_1$ from the path equation. The width is therefore $\psi_1$ times a function of $Ca/u_2$, which dimensions leave open.

**Student:** Then find the function.

**Lecturer:** The path equation conserves transverse energy. Emission at angle $\varphi$ from radius $r$ gives an exit angle $\psi$ with $E\psi^2=E\varphi^2+U(r)$. At fixed $r$, $\mathrm d\psi^2=\mathrm d\varphi^2$, so solid angle is preserved. For isotropic emission, each radius thus contributes unit normalised yield if $U(r)<E\psi^2$ and none otherwise. Integrating the Gaussian beyond the radius $r_\psi$ where $U=E\psi^2$ gives

$$\chi(\psi)=\exp\left(-\frac{r_\psi^2}{u_2^2}\right),\qquad r_\psi^2=\frac{C^2a^2}{\exp(2\psi^2/\psi_1^2)-1}.$$

Half yield requires $r_\psi=r_h=u_2\sqrt{\ln2}$. The half-width is

$$\boxed{\psi_{1/2}=\psi_1\sqrt{\tfrac12\ln(1+x)}},\qquad x=\frac{C^2a^2}{u_2^2\ln2}.$$

**Student:** A square root of a logarithm hardly varies. Why not call it one?

**Lecturer:** Look at both ends. Expanding $\ln(1+x)$ as $x-x^2/2$ or as $\ln x+1/x$ gives

$$\frac{\psi_{1/2}}{\psi_1}\simeq\sqrt{\frac x2}\left(1-\frac x4\right)\quad(x\ll1),$$

$$\frac{\psi_{1/2}}{\psi_1}\simeq\sqrt{\frac{\ln x}{2}}\left(1+\frac{1}{2x\ln x}\right)\quad(x\gg1).$$

The crossover is $x=1$, where $r_h=Ca$. Large vibrations sample the $1/r^2$ tail of the potential, and the width falls as $1/u_2$. Small ones sample its logarithmic core. The sensitivity

$$s=-\frac{\partial\ln\psi_{1/2}}{\partial\ln u_2}=\frac{x}{(1+x)\ln(1+x)}$$

runs from 1 at small $x$ to $1/\ln x$ at large $x$.

The width scales as $\sqrt{Z_1/Ed}$ in both regimes. Since $x\propto Z_2^{-2/3}$ at fixed $u_2$, the local exponent of $Z_2$ is $1/2-s/3$, between $1/6$ and $1/2$.

**Student:** But the width diverges as $u_2\to0$. Can I widen the dip without limit by cooling?

**Lecturer:** Zero-point motion prevents that. Take a harmonic Debye solid with atomic mass $M$, Debye temperature $\Theta$ and $\tau=T/\Theta$. Summing the oscillator mean squares for two directions, with $w$ the frequency divided by the Debye frequency, gives

$$u_2^2=2u_0^2\int_0^1w\coth\frac{w}{2\tau}\,\mathrm dw,\qquad u_0^2=\frac{3\hbar^2}{2Mk_B\Theta}.$$

At small $\tau$, write $\coth y=1+2/[\exp(2y)-1]$ and extend the thermal integral to infinity. At large $\tau$, use $\coth y\simeq1/y+y/3$. Then

$$\frac{u_2^2}{u_0^2}\simeq1+\frac{2\pi^2}{3}\tau^2\quad(\tau\ll1),\qquad\frac{u_2^2}{u_0^2}\simeq4\tau+\frac1{9\tau}\quad(\tau\gg1).$$

The leading terms cross at $T=\Theta/4$. With $x_0$ and $s_0$ the values at $T=0$, the cold width saturates as

$$\psi_{1/2}(T)\simeq\psi_{1/2}(0)\left(1-\frac{\pi^2}{3}s_0\tau^2\right).$$

On the hot side $x\simeq x_0/4\tau$. For $x_0\gg1$ there is thus a second crossover, $x=1$ at $T_x\simeq x_0\Theta/4$, beyond which the width tends to a $T^{-1/2}$ law.

**Student:** Where do protons leaving copper along $\langle110\rangle$ fall?

**Lecturer:** Take an outgoing energy of 400 keV, $Z_2$ = 29, $M$ = 63.546 amu and the compiled value $\Theta$ = 343 K (listed by Wikipedia). With an assumed spacing $d$ = 2.5 Å, the model gives $a$ = 0.152 Å and $\psi_1$ = 1.66°.

| $T$ (K) | $u_2$ (Å) | $x$ | $s$ | $\psi_{1/2}$ (degrees) |
|---|---|---|---|---|
| 0 | 0.0578 | 30.1 | 0.281 | 2.17 |
| 293 | 0.109 | 8.50 | 0.397 | 1.76 |
| 600 | 0.154 | 4.27 | 0.488 | 1.51 |

The harmonic model's crossovers are $\Theta/4$ = 85.8 K and $T_x\simeq$ 2600 K, so all three rows lie on the logarithmic side. At 293 K the leading logarithm gives $\psi_{1/2}/\psi_1$ = 1.035. Its first correction makes that 1.063, against 1.061 from the boxed formula.

**Student:** And $E^{-1/2}$ holds at any energy? The string is made of separate atoms.

**Lecturer:** The continuum premise requires a small sideways step per atom compared with $r_h$:

$$\eta=\frac{\psi_{1/2}d}{r_h}\ll1.$$

In the impulse approximation, one atom passed at $r_h$ deflects the ion by $d\,|\mathrm dU/\mathrm dr|/2E=s\eta\,\psi_{1/2}$. Since $\eta\propto E^{-1/2}$, the crossover $\eta=1$ lies at $E_c=\eta^2E$.

At 293 K, $\eta$ = 0.85 and $E_c$ = 290 keV, and that single deflection is 34% of the half-width. Our protons are near this crossover, so the table gives the continuum model's widths at an energy where $\eta\ll1$ is not met.

**Student:** So I raise the energy until it is.

**Lecturer:** Then allow for relativity. The path equation becomes $pv\,\mathbf r''=-\nabla U$, with momentum $p$ and speed $v$. For ion mass $m$ and $\epsilon=E/mc^2$, we have $pv=E(2+\epsilon)/(1+\epsilon)$, so the width is multiplied by

$$\sqrt{\frac{1+\epsilon}{1+\epsilon/2}}\simeq\begin{cases}1+\epsilon/4,&\epsilon\ll1,\\ \sqrt2\,\left(1-\dfrac{1}{2\epsilon}\right),&\epsilon\gg1.\end{cases}$$

At 400 keV the relative correction is 1.1 × 10⁻⁴. The boxed formula, with its $E^{-1/2}$ scaling, belongs to the window $E_c\ll E\ll mc^2$, whose upper scale for protons is 938 MeV.